\section*{Slit-limited mass resolving power of a uniform sector magnet}

A sector magnet bends ions of different mass onto different paths, and a slit behind it selects one of them. Let $\rho$ be the radius of the reference orbit, $G$ the modulus of the image magnification, and $s_1$ and $s_2$ the full widths of the object and image slits. For ions of equal energy and equal charge, with masses $M$ and $M+\Delta M$, full separation requires
\begin{equation}
\frac{M}{\Delta M}\le \mathcal R,\qquad
\mathcal R=\frac{\rho(1+G)}{2(Gs_1+s_2)} .
\label{eq:result}
\end{equation}
Full separation means here that no setting of the magnetic field transmits both masses through the image slit.

\subsection*{Premises and conventions}

\begin{enumerate}
\item The field $B$ is uniform inside a sector of angle $\phi$, with $0<\phi<\pi$, and zero outside. It is normal to the plane of motion.
\item The reference orbit is a circular arc of radius $\rho$ about the sector apex $O$. It crosses both pole faces at right angles, so both faces lie on radial lines through $O$.
\item The object slit lies a distance $l_1\ge0$ before the entrance face and the image slit a distance $l_2\ge0$ after the exit face. Both are centred on the reference orbit and perpendicular to it.
\item All ions have the same charge $q$ and the same non-relativistic kinetic energy $E$. Forces between ions are left out.
\item Each species fills the object slit across its whole width, and no aperture other than the two slits cuts the beam.
\item Offsets, slopes and relative momentum deviations are kept to first order.
\end{enumerate}

The offset $x$ from the reference orbit is positive away from $O$. The slope $a$ is the tangent of the angle between the path and the reference direction. An ion of momentum $p$ has the deviation
\begin{equation}
\delta=\frac{p}{qB\rho}-1 ,
\label{eq:delta}
\end{equation}
so an ion with $\delta=0$ can follow the reference orbit.

\subsection*{Step 1: the path inside the magnet}

The magnetic force is perpendicular to the velocity and does not change the speed. The path therefore has the constant curvature $qB/p$, which by \eqref{eq:delta} equals $1/[\rho(1+\delta)]$. In polar coordinates $(r,\theta)$ about $O$, a curve $r(\theta)$ has the curvature
\begin{equation}
\kappa=\frac{r^2+2r_\theta^2-r\,r_{\theta\theta}}{(r^2+r_\theta^2)^{3/2}} ,
\end{equation}
where subscripts denote derivatives. Insert $r=\rho+x$ and keep first-order terms. The squares of $r_\theta=x_\theta$ drop out, which leaves
\begin{equation}
\kappa=\frac1\rho-\frac{x+x_{\theta\theta}}{\rho^2} .
\end{equation}
To the same order, the required curvature is $(1-\delta)/\rho$. Equating the two gives
\begin{equation}
x_{\theta\theta}+x=\rho\,\delta .
\label{eq:ode}
\end{equation}
The slope is $a=r_\theta/r$, which is $x_\theta/\rho$ to first order. With $x=x_0$ and $a=a_0$ at $\theta=0$, the solution of \eqref{eq:ode} is
\begin{align}
x(\theta)&=x_0\cos\theta+\rho a_0\sin\theta+\rho(1-\cos\theta)\,\delta,\\
a(\theta)&=-\frac{x_0}{\rho}\sin\theta+a_0\cos\theta+\delta\sin\theta .
\end{align}
Because the faces are radial lines, every ion enters at $\theta=0$ and leaves at $\theta=\phi$, whatever its offset. Offset and slope are continuous there, so the faces add no further term.

\subsection*{Step 2: from slit to slit}

A field-free length $l$ changes $x$ into $x+la$ and leaves $a$ unchanged. Applying the drift $l_1$, the magnet and the drift $l_2$ in turn to an ion that leaves the object slit with $(x_0,a_0)$ gives, at the image slit,
\begin{equation}
x_{\rm im}=A\,x_0+C\,a_0+D\,\delta ,
\end{equation}
with the coefficients
\begin{align}
A&=\cos\phi-\frac{l_2}{\rho}\sin\phi,\label{eq:A}\\
C&=(l_1+l_2)\cos\phi+\left(\rho-\frac{l_1l_2}{\rho}\right)\sin\phi,\label{eq:C}\\
D&=\rho(1-\cos\phi)+l_2\sin\phi .\label{eq:D}
\end{align}

The image slit is placed where ions from one object point meet again irrespective of their starting slope. This is the imaging condition $C=0$, which can be written as
\begin{equation}
l_2\,(l_1\sin\phi-\rho\cos\phi)=\rho\,(l_1\cos\phi+\rho\sin\phi).
\label{eq:focus}
\end{equation}

\subsection*{Step 3: the sign of the magnification}

With $C=0$, the magnification is $A$. Its sign follows from \eqref{eq:focus}. Suppose that $l_1\sin\phi\le\rho\cos\phi$. Then $\cos\phi\ge0$, so the right side of \eqref{eq:focus} is positive while the left side is not. This is a contradiction, and hence $l_1\sin\phi-\rho\cos\phi>0$.

The matrix that acts on $(x,a)$ has determinant 1 for each drift and for the magnet, and therefore for the whole line. Its lower right element is $\cos\phi-(l_1/\rho)\sin\phi$. With $C=0$ the determinant is the product of the two diagonal elements, so
\begin{equation}
A=-G,\qquad G=\frac{\rho}{l_1\sin\phi-\rho\cos\phi}>0 .
\label{eq:G}
\end{equation}
The image is inverted.

\subsection*{Step 4: the dispersion}

Equation \eqref{eq:A} with $A=-G$ gives $l_2\sin\phi=\rho(\cos\phi+G)$. Inserting this into \eqref{eq:D} cancels the cosine:
\begin{equation}
D=\rho(1-\cos\phi)+\rho(\cos\phi+G)=\rho(1+G).
\label{eq:disp}
\end{equation}
The sector angle and the drift lengths thus enter the dispersion through $G$ alone.

The momenta at equal energy are $p=\sqrt{2ME}$ and $p'=\sqrt{2(M+\Delta M)E}$. To first order in $\Delta M/M$ and in the deviations, their values of $\delta$ differ by
\begin{equation}
\delta'-\delta=\frac{p'-p}{qB\rho}=\frac{\Delta M}{2M} .
\end{equation}
The factor $1/2$ comes from the square root. The centres of the two images are therefore separated by
\begin{equation}
d=\frac{\rho(1+G)}{2}\,\frac{\Delta M}{M} .
\label{eq:d}
\end{equation}

\subsection*{Step 5: the slit condition}

Object points lie between $-s_1/2$ and $s_1/2$. Their images fill an interval of width $Gs_1$ centred on $u=D\delta$. The image slit is open from $-s_2/2$ to $s_2/2$. The interval and the opening overlap over a non-zero width when
\begin{equation}
|u|<\frac w2,\qquad w=Gs_1+s_2 .
\label{eq:pass}
\end{equation}
As the field is scanned, each mass is thus transmitted over a range $w$ of image positions.

Both masses pass at one field setting if some $u$ satisfies $|u|<w/2$ and $|u+d|<w/2$. These are two open intervals of length $w$ whose centres are a distance $d$ apart, and they share a point exactly when $d<w$. Full separation is therefore equivalent to
\begin{equation}
d\ge Gs_1+s_2 .
\label{eq:sep}
\end{equation}
Inserting \eqref{eq:d} and solving for $M/\Delta M$ yields \eqref{eq:result}. At $G=1$ it becomes
\begin{equation}
\mathcal R=\frac{\rho}{s_1+s_2} .
\end{equation}

A different question is whether the neighbour is blocked at one fixed field, with the wanted image centred at $u=0$. The neighbour is then centred at $d$, and \eqref{eq:pass} shows that it is blocked when $d\ge w/2$. This weaker condition permits $M/\Delta M$ up to $2\mathcal R$. The limit $\mathcal R$ itself refers to every field setting.

\subsection*{Illustration: $^{28}$Si$^+$ and $^{29}$Si$^+$}

Take a model beamline with $\phi=\pi/2$, $\rho=300$ mm, $l_1=400$ mm, $s_1=2$ mm and $s_2=3$ mm. For this angle, \eqref{eq:G} and \eqref{eq:focus} reduce to
\begin{equation}
G=\frac{\rho}{l_1}=0.75,\qquad
l_2=\frac{\rho^2}{l_1}=225\ \mathrm{mm}.
\end{equation}
The resolving power is then
\begin{equation}
\mathcal R=\frac{\rho(1+G)}{2(Gs_1+s_2)}=58.3 .
\end{equation}

The atomic masses are 27.97693 amu and 28.97649 amu. Each ion has one electron mass less. With $M$ the mass of the lighter ion, the pair requires
\begin{equation}
\frac{M}{\Delta M}=28.0 ,
\end{equation}
which is below $\mathcal R$. The two isotopes are fully separated. In lengths, the image centres lie $d=9.38$ mm apart, while \eqref{eq:sep} asks for $w=4.50$ mm. With the other dimensions kept, the image slit could be opened to $d-Gs_1=7.88$ mm before full separation is lost.

With the field tuned to $^{28}$Si$^+$, its image has the width $Gs_1=1.50$ mm. This is less than $s_2$, so the whole image passes. The near edge of the $^{29}$Si$^+$ image falls $d-w/2=7.13$ mm beyond the edge of the slit.

The first-order displacement can be checked with the full circular arc. Let a $^{29}$Si$^+$ ion start on the axis while the field is tuned to $^{28}$Si$^+$. Its deviation is $\delta=\sqrt{(M+\Delta M)/M}-1$ and its orbit radius is $\rho(1+\delta)$. The centre of this orbit lies on the line of the entrance face, a distance $\rho\delta$ beyond $O$. The exit face is perpendicular to that line, so the ion leaves at a distance $y$ from $O$ with
\begin{equation}
y^2+(\rho\delta)^2=\rho^2(1+\delta)^2,\qquad y=\rho\sqrt{1+2\delta} .
\end{equation}
The velocity is perpendicular to the orbit radius, which gives the outward slope $\rho\delta/y$. At the image slit the displacement is
\begin{equation}
d_{\rm arc}=\rho\left(\sqrt{1+2\delta}-1\right)+\frac{l_2\,\delta}{\sqrt{1+2\delta}}
=9.18\ \mathrm{mm}.
\end{equation}
This is 0.20 mm less than the first-order value and still larger than $w$. The energy has cancelled throughout, so for this beamline the separation of the two isotopes is the same at every common energy within the premises.